# Opposite Elastic Energies of an Adatom Above and Below a Film Step

## Second derivation: the field of the adatom acts on the step

The symbols are those of the first half. The step lies at \(x=0\) with the upper terrace at \(x<0\), and \(z\) points into the solid. The film stress is \(\sigma\) (tension positive), the step height \(h\), the isotropic constants \(E\) and \(\nu\), and the adatom's in-plane isotropic force dipole \(A\) (positive when it pushes outward). Three results are taken over. The interaction energy may be calculated as \(W=L_s(\mathbf u_a)\), where \(\mathbf u_a\) is the displacement caused by the adatom alone. The stressed layer that ends at the step has

\[
L_s(\mathbf u)=\sigma h\int_{-\infty}^{\infty}u_x(0,y)\,dy, \tag{15}
\]

which is the energy of a line force \(F=-\sigma h\). The first derivation gave \(W=-2(1-\nu^2)A\sigma h/(\pi Ex)\).

The field of a line force is not used now. The adatom's own three-dimensional field is found instead, and the stressed layer responds to it.

### The displacement around an isotropic dipole

Put the adatom at the origin for the moment, and let \(G=E/[2(1+\nu)]\) be the shear modulus. Without body forces, equilibrium of an isotropic solid reads

\[
(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\!\cdot\!\mathbf u)=0. \tag{16}
\]

Take two harmonic functions \(\phi\) and \(\psi\) that decay into the solid, and try

\[
\mathbf u=\nabla\phi+z\nabla\psi-(3-4\nu)\,\psi\,\hat{\mathbf z}. \tag{17}
\]

Its divergence is \(\partial_z\psi-(3-4\nu)\partial_z\psi=-2(1-2\nu)\partial_z\psi\). Its Laplacian is \(2\nabla\partial_z\psi\), which comes from the product \(z\nabla\psi\). The two terms of (16) are then \(2(1-2\nu)\nabla\partial_z\psi\) and \(-2(1-2\nu)\nabla\partial_z\psi\), and they cancel.

The stress on planes parallel to the surface follows from Hooke's law in the form \(\sigma_{zz}=2G[\partial_zu_z+\nu\nabla\!\cdot\!\mathbf u/(1-2\nu)]\). From (17),

\[
\partial_zu_z=\partial_z^2\phi+z\,\partial_z^2\psi-2(1-2\nu)\partial_z\psi,
\]

and the divergence adds \(-2\nu\,\partial_z\psi\). The sum is

\[
\sigma_{zz}=2G\left[\partial_z^2\phi+z\,\partial_z^2\psi-2(1-\nu)\partial_z\psi\right]. \tag{18}
\]

The adatom exerts in-plane forces only, so \(\sigma_{zz}=0\) at \(z=0\). This is achieved by

\[
\partial_z\phi=2(1-\nu)\psi. \tag{19}
\]

For \(i=x,y\) the shear stress is \(\sigma_{zi}=G(\partial_zu_i+\partial_iu_z)\). At \(z=0\), with (19), it becomes

\[
\sigma_{zi}=G\,\partial_i\left[2\partial_z\phi+\psi-(3-4\nu)\psi\right]
=G\,\partial_i\left[4(1-\nu)-2(1-2\nu)\right]\psi=2G\,\partial_i\psi. \tag{20}
\]

The outward normal of the solid is \(-\hat{\mathbf z}\), so the force per area applied to the surface is \(t_i=-\sigma_{zi}=-2G\,\partial_i\psi\).

For an isotropic dipole concentrated at one point, \(t_i=-A\,\partial_i\delta(x)\delta(y)\). An integration by parts confirms the convention: \(\int x_jt_i\,dx\,dy=A\delta_{ij}\). Comparison of the two expressions for \(t_i\) shows that \(\psi=(A/2G)\,\delta(x)\delta(y)\) on the surface. The harmonic function with this boundary value is

\[
\psi=\frac{A}{4\pi G}\,\frac{z}{r^3},\qquad r^2=x^2+y^2+z^2. \tag{21}
\]

It is harmonic because \(z/r^3=-\partial_z(1/r)\). It tends to zero on the surface away from the origin, and the integral of \(z/r^3\) over any plane of constant \(z>0\) is \(2\pi\), which fixes the factor. Equation (19) now requires \(\partial_z\phi=(1-\nu)Az/(2\pi Gr^3)\), so

\[
\phi=-\frac{(1-\nu)A}{2\pi G\,r}. \tag{22}
\]

On the surface and away from the adatom, the terms with \(\psi\) do not contribute to the in-plane displacement, and

\[
u_i=\partial_i\phi=\frac{(1-\nu)A}{2\pi G}\,\frac{x_i}{r^3}. \tag{23}
\]

The surface moves radially away from an adatom with \(A>0\), by an amount that falls as \(1/r^2\).

### Work on the stressed layer

Return the adatom to the distance \(x\) from the step. A point of the step at height \(y\) along the line lies at the offset \((-x,y)\) from the adatom, so (23) gives

\[
u_x(0,y)=-\frac{(1-\nu)A}{2\pi G}\,\frac{x}{(x^2+y^2)^{3/2}}. \tag{24}
\]

The substitution \(y=|x|\tan\alpha\) turns the integral over the step into

\[
\int_{-\infty}^{\infty}\frac{x\,dy}{(x^2+y^2)^{3/2}}=\frac{x}{|x|^2}\int_{-\pi/2}^{\pi/2}\cos\alpha\,d\alpha=\frac{2}{x}. \tag{25}
\]

From (15),

\[
W=-\sigma h\,\frac{(1-\nu)A}{\pi G\,x}=-\frac{2(1-\nu^2)A\sigma h}{\pi E\,x}, \tag{26}
\]

where \(1/G=2(1+\nu)/E\) was inserted. This is the result of the first derivation.

When the adatom is on the upper terrace, the stressed layer lies beneath it. Equation (15) still holds, because real adatom forces are spread over a finite area and the displacement is smooth there. The physical reading is direct: an adatom that pushes outward moves the edge of the layer away from itself. From the lower terrace it pushes the edge back and shortens the layer. From the upper terrace it pushes the edge forward and lengthens it. A layer in tension loses energy when it is shortened, and a compressed layer when it is lengthened.

### Short steps and staircases

The second derivation shows which part of the step matters. If the integral in (25) covers only a straight segment of length \(\ell\) centred opposite the adatom, its contribution to the energy is

\[
W_\ell=W\,\frac{\ell/2}{\sqrt{x^2+\ell^2/4}}. \tag{27}
\]

For \(|x|\ll\ell\) the factor is one. For \(|x|\gg\ell\) it becomes \(\ell/(2|x|)\), and the contribution falls as the inverse square, still with opposite signs on the two sides. The rest of the step edge adds its own share.

On a staircase of equal steps that all descend along \(+x\) with spacing \(\Lambda\), the energies add. For an adatom on the terrace \(0<x<\Lambda\), the factor \(1/x\) is replaced by

\[
\sum_{n=-\infty}^{\infty}\frac{1}{x-n\Lambda}=\frac{\pi}{\Lambda}\cot\frac{\pi x}{\Lambda}, \tag{28}
\]

with the terms \(n\) and \(-n\) taken together. The identity is the logarithmic derivative of the product \(\sin(\pi x/\Lambda)=(\pi x/\Lambda)\prod_{n\ge1}[1-x^2/(n\Lambda)^2]\). The sum vanishes at mid-terrace, where the adatom is as far below one step as it is above the next. This assumes equally many steps on both sides. If the numbers differ but both are large, the distant steps add an energy that is nearly constant across the terrace, so the energy differences within it hardly change.

### Numbers for a compressed InP film

Take rough values for a compressed InP film: \(\sigma=-1.00\) GPa, \(h=0.293\) nm (one monolayer), \(E=90\) GPa and \(\nu=0.30\). The dipole \(A=3.0\) eV is an assumed value. The monopole is \(F=-\sigma h=0.293\) N/m, or 1.83 eV/nm², and points toward the lower terrace. Then

\[
Wx=-\frac{2(1-0.30^2)(3.0\ \text{eV})(-1.00\ \text{GPa})(0.293\ \text{nm})}{\pi\,(90\ \text{GPa})}=5.66\ \text{meV nm}.
\]

At 5 nm the energy is \(+1.13\) meV on the lower terrace and \(-1.13\) meV on the upper one. At 10 nm both are half as large. At a growth temperature of 870 K the thermal energy is 75.0 meV, so \(|W|\) is 1.5 % of it. For a dilute adatom gas in equilibrium, this part of the energy makes the density 5 nm above the step larger than that 5 nm below it by the factor \(\exp(2.26/75.0)=1.03\). The bias is weak, but it has a long range.

At the same distance, a straight segment of 50 nm supplies the fraction 0.98 of \(W\), by (27). In a staircase with 50 nm terraces, (28) multiplies \(W\) by 0.97.

### Corrections that are equal on both terraces

The change of sign belongs to the monopole. A step also exerts opposite forces that do not add to a net force. Let line forces \(q\) and \(-q\) act at \(x=d/2\) and \(x=-d/2\), with \(D=qd\). A single line force \(F\) gives the energy \(cAF/x\), where \(c=2(1-\nu^2)/(\pi E)\). The pair therefore gives

\[
W_D=cAq\left[\frac{1}{x-d/2}-\frac{1}{x+d/2}\right]\simeq\frac{cAD}{x^2}, \tag{29}
\]

which has the same sign on both terraces. This is the law of the unstressed crystal. For an estimate of its size, let \(|D|\) be of the order of a surface stress \(\tau\) times \(h\). The ratio of (29) to the monopole energy is then \(\tau/(|\sigma||x|)\). With a rough \(\tau=1\) N/m it is 20 % at 5 nm, and it reaches one at 1 nm. The factor between \(|D|\) and \(\tau h\) depends on the step and can be about two, which would double both figures. Closer to the step than the distance where the ratio reaches one, the two terraces need no longer have opposite signs.

The finite height of the step adds another correction. Its size was found with a finite-element calculation in plane strain, for a prestressed solid with a rectangular step, without surface stress, and with fixed boundaries about 3000 step heights away. The adatom was represented by a pair of opposite forces along \(x\), and the interaction was the total energy with step and forces together minus the energies with each alone. At 5 nm the magnitude was 0.88 of the formula on the lower terrace and 1.15 on the upper one. The mean of the two ratios was 1.01. At 100 step heights, or 29 nm, the ratios were 0.96 and 1.04, with a mean of 1.00. Letting the element size grow by 20 % instead of 10 % from one element to the next shifted the mean at 5 nm by 0.002. Smaller elements at the step move the separate ratios at 5 nm by up to about 0.01. On refined meshes they settle near 0.87 and 1.16, with a mean near 1.02.

The monopole law is thus approached from both sides, but the difference between the terraces dies out slowly. It fell by a factor of about 4 while the distance grew by about 5.9, which is slower than the relative \(1/x\) decay of a pure line dipole.

### The model beside a real film

The chosen stress corresponds to an elastic strain of about \(-1.1\) % if rough cubic constants of InP are used (\(C_{11}=100\), \(C_{12}=56\), \(C_{44}=46\) GPa). InP is not elastically isotropic. With these cubic constants and a step along \(\langle110\rangle\) on a (001) surface, the same finite-element calculation lowers the strength at 5 nm, averaged over the two terraces, by 6 % at fixed stress, relative to the isotropic \(E\) and \(\nu\) chosen above. The sign and size depend on the direction: for a step along \(\langle100\rangle\) the same constants raise the strength by about 11 %. A substrate 25 % stiffer than a 20 nm film lowers the strength at 5 nm by about half a per cent, also at fixed stress. This holds only at distances small against the film thickness. The reduction is about 6 % at 29 nm and approaches 20 % at distances far beyond the thickness. The neglected nonlinear terms are of the order of the strain times a factor of a few, because the elastic constants themselves change with strain. As an estimate, that makes them roughly 5 %, comparable to the effect of anisotropy. The step's own dipole and finite height matter more at this distance. The largest uncertainty is the assumed \(A\), to which \(W\) is proportional. Misfit dislocations, which may form in a film of this strain and thickness, reduce \(|\sigma|\) and with it \(|W|\).

### What each derivation assumes

Both derivations rest on the same energy (1), with linear elasticity, fixed adatom forces and a surface treated as flat beyond the step. They also share the expression for the stressed layer. Their agreement therefore supports the elastic fields and the factors in the result, but not these common assumptions.

The first derivation needs a step that is straight and long compared with \(|x|\), since it uses plane strain from the start. It does not need an isotropic adatom. For a general in-plane dipole tensor, \(\varepsilon_{yy}=\varepsilon_{xy}=0\) leaves \(W=-A_{xx}\varepsilon_{xx}\), and \(A\) is replaced by \(A_{xx}\). The inverse distance and the change of sign survive, but the strength then depends on the direction of the step relative to the adatom's axes. Isotropy of the dipole removes this dependence. The argument from scale and mirror symmetry also carries over to an anisotropic crystal, provided that the plane \(x=0\) is a mirror plane of the crystal.

The second derivation needs the isotropic dipole, because the loading \(t_i=-A\,\partial_i\delta(x)\delta(y)\) is what allows a single function \(\psi\) to satisfy the surface conditions. The field (23) itself does not depend on the shape of the step. A straight, long step enters only when the work on the layer is calculated, through (15), (24) and (25). For a curved step or an island, and a film stress equal in all in-plane directions, the layer energy is \(\sigma h\) times the integral of \(\partial_xu_x+\partial_yu_y\) over the covered area. With the smooth displacement of a real adatom, the divergence theorem turns this into \(\sigma h\) times the integral of the outward normal displacement along the edge. There the field (23) can be used, whether the adatom is on the covered area or outside it. The inverse-distance law is then recovered where the edge looks straight over lengths much larger than the distance to the adatom. Curvature is felt from far away: 5 nm from the edge of a circular island of radius 50 nm, the magnitude is still about 1.2 times the straight-step value on the island and 0.8 times it outside.
